# Why a Nucleation Threshold Makes Widening Oxide Bands in Alloys: test program

```python
"""Periodic oxide bands from a nucleation threshold (internal oxidation).

Result under test: oxygen (a) enters a metal holding mobile solute (b).
Oxide nucleates only where a*b reaches kappa*a_s*b0, and then grows at once
to a*b = 0 on existing oxide. Separate bands form; far from the surface film
their positions approach a geometric series and times scale as position^2.

Scaled variables: a in a_s, b in b0, length in L (film equivalent length),
time in L^2/D_B.  r = D_B/D_O,  phi = D_B*b0/(D_O*a_s).
  r a_t = a_xx - phi*sum(R_j delta_j),   b_t = b_xx - sum(R_j delta_j)
with surface oxygen flux 1 - a(0) and no solute flux through the surface.
R_j >= 0 is the uptake of band j, fixed by a >= 0, b >= 0, a*b = 0 there.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc, erfcx


def grow_bands(r, phi, kappa, n_new, x_max, h, eps, t_max=1e7):
    """Implicit solution; starts with one band at the alloy surface."""
    x = np.exp(np.arange(0.0, np.log(x_max), h)) - 1.0
    gap = np.diff(x)
    w = np.zeros_like(x)
    w[:-1] += gap / 2
    w[1:] += gap / 2
    lap = np.zeros_like(x)
    lap[:-1] += 1 / gap
    lap[1:] += 1 / gap
    mat_a = np.zeros((3, x.size))
    mat_a[0, 1:] = -1 / gap
    mat_a[2, :-1] = -1 / gap
    mat_b = mat_a.copy()
    a, b = np.zeros_like(x), np.ones_like(x)
    nodes, oxygen_limited = [0], [True]
    uptake, born = [0.0], [0.0]
    history, first = [], None
    t, ramp, peak, rise = 0.0, 1.0, 0.0, 0.0
    tau = np.pi * phi**2 / 4
    while t < t_max:
        dt = ramp * eps * (t + 0.3 * tau)
        m = len(nodes)
        mat_a[1] = r * w / dt + lap
        mat_a[1, 0] += 1.0
        mat_b[1] = w / dt + lap
        rhs_a = np.zeros((x.size, m + 1))
        rhs_a[nodes, np.arange(1, m + 1)] = 1.0
        rhs_b = rhs_a.copy()
        rhs_a[:, 0] = r * w / dt * a
        rhs_a[0, 0] += 1.0
        rhs_b[:, 0] = w / dt * b
        sol_a = solve_banded((1, 1), mat_a, rhs_a, check_finite=False)
        sol_b = solve_banded((1, 1), mat_b, rhs_b, check_finite=False)
        free_a, free_b = sol_a[nodes, 0], sol_b[nodes, 0]
        green_a, green_b = phi * sol_a[nodes, 1:], sol_b[nodes, 1:]
        for _ in range(50):
            lim = np.array(oxygen_limited)
            rate = np.linalg.solve(np.where(lim[:, None], green_a, green_b),
                                   np.where(lim, free_a, free_b))
            band_a = free_a - green_a @ rate
            band_b = free_b - green_b @ rate
            wrong = np.where(lim, band_b, band_a) < -1e-10
            if not wrong.any():
                break
            oxygen_limited = list(lim ^ wrong)
        else:
            raise RuntimeError("band conditions not resolved")
        new_a = sol_a[:, 0] - phi * sol_a[:, 1:] @ rate
        new_b = sol_b[:, 0] - sol_b[:, 1:] @ rate
        product = new_a * new_b
        product[nodes] = 0.0
        i = int(np.argmax(product))
        if product[i] >= kappa:
            # new band: keep the state before the crossing, restart finely
            if first is None:
                first = (new_a[0], new_a[i], new_b[i])
            nodes.append(i)
            oxygen_limited.append(True)
            uptake.append(0.0)
            born.append(t + dt)
            if len(nodes) == n_new + 1:
                break
            ramp = 1e-3
            continue
        if first is None:
            rise = max(rise, float(np.max(new_b - b)))
            history.append((t + dt, rate[0]))
        peak = max(peak, float(product[i]))
        a, b, t = new_a, new_b, t + dt
        uptake = [u + q * dt for u, q in zip(uptake, rate)]
        ramp = min(1.0, 1.2 * ramp)
    return dict(x=x[nodes], t=np.array(born), uptake=np.array(uptake),
                history=np.array(history), first=first, peak=peak, rise=rise)


def ceiling(r):
    """Largest scaled a*b ahead of a surface band present from the start."""
    best = minimize_scalar(lambda y: -erf(y) * erfc(y * np.sqrt(r)),
                           bounds=(0.01, 6.0), method="bounded")
    return -best.fun


def late_ratio(run):
    X = run["x"] + 1.0
    return (X[-1] / X[-4]) ** (1 / 3)


# ---- example: rough regime of a dilute palladium alloy -----------------
T = 1250.0            # K
D_O = 1e-7            # cm^2/s, oxygen
D_B = 1e-12           # cm^2/s, solute
b0, a_s = 1e-2, 1e-6  # atomic fractions
L_nm = 500.0          # film equivalent length
kappa = 0.5
r = D_B / D_O
phi = D_B * b0 / (D_O * a_s)
unit_s = (L_nm * 1e-7) ** 2 / D_B
tau = np.pi * phi**2 / 4
t1_formula = tau / np.sin(np.pi * (1 - kappa) / 2) ** 2

# ---- solute flux and breakthrough time, very fast oxygen ---------------
fast = grow_bands(1e-9, phi, kappa, 1, 3e4, 0.005, 0.002)
times, flux = fast["history"].T
late = times > 1.3 * tau
arcsine = 2 / (np.pi * phi) * np.arcsin(np.sqrt(tau / times[late]))
flux_error = np.max(np.abs(flux[late] / arcsine - 1))
assert late.sum() > 50 and flux_error < 0.01
t1_error = fast["t"][1] / t1_formula - 1
assert abs(t1_error) < 0.02

# ---- first gap of the example; solute ahead never recovers -------------
base = grow_bands(r, phi, kappa, 1, 3e3, 0.005, 0.002)
assert base["rise"] < 1e-9
reach = base["x"][1] / np.sqrt(base["t"][1])
reach_fast = fast["x"][1] / np.sqrt(fast["t"][1])
assert reach_fast > reach

# ---- less mobile solute (D_B halved) gives a narrower gap --------------
slow = grow_bands(r / 2, phi / 2, kappa, 1, 3e3, 0.005, 0.002)
mobility_ratio = slow["x"][1] / base["x"][1]
assert 0.42 < mobility_ratio < 0.58

# ---- ceiling on the threshold, equal diffusivities ---------------------
assert abs(ceiling(1.0) - 0.25) < 1e-6
below = grow_bands(1.0, 1.0, 0.22, 1, 3e3, 0.01, 0.004, t_max=1e4)
above = grow_bands(1.0, 1.0, 0.28, 1, 3e3, 0.01, 0.004, t_max=1e4)
assert len(below["x"]) == 2 and len(above["x"]) == 1
assert 0.235 < above["peak"] < 0.251

# ---- gap closes as the cube root of a vanishing threshold --------------
small = [grow_bands(1.0, 1.0, k, 1, 20.0, 0.002, 3e-4)["x"][1]
         for k in (1e-4, 1e-3)]
exponent = np.log10(small[1] / small[0])
assert abs(exponent - 1 / 3) < 0.05   # finite kappa, grid and step

# ---- long sequence: geometric positions, parabolic times ---------------
# Bands sit on grid nodes, so every X ratio is a whole power of exp(h).
run = grow_bands(r, phi, kappa, 7, 3e5, 0.01, 0.003)
X = run["x"] + 1.0
assert np.all(np.diff(X) > 0)
ratios = X[1:] / X[:-1]
q = late_ratio(run)
time_ratio = (run["t"][-1] / run["t"][-4]) ** (1 / 3)
assert ratios[-3:].max() / ratios[-3:].min() < 1.05
assert abs(time_ratio / q**2 - 1) < 0.05
coarse = grow_bands(r, phi, kappa, 7, 3e5, 0.015, 0.005)
q_coarse = late_ratio(coarse)
assert abs(q_coarse / q - 1) < 0.04

# ---- sizes of neglected effects ----------------------------------------
S_star, barrier = 100.0, 60.0      # K/K_solubility, barrier in kT
width = np.log(10) * np.log(S_star) / (2 * barrier)
new_barrier = barrier * (np.log(S_star) / (np.log(S_star) + width)) ** 2
rate_gain = np.exp(barrier - new_barrier)
assert 8 < rate_gain < 12
shifted = grow_bands(r, phi, kappa * np.exp(width), 7, 3e5, 0.015, 0.005)
q_shifted = late_ratio(shifted)
v_oxide = 0.025                    # nm^3 per formula unit, rough
v_metal = 0.389**3 / 4             # nm^3 per Pd atom, rough lattice constant
kT = constants.k * T
gamma = (barrier * np.log(S_star) ** 2 * 3 * kT**3
         / (16 * np.pi * (v_oxide * 1e-27) ** 2)) ** (1 / 3)
compact_nm = run["uptake"][5] * L_nm * b0 * v_oxide / v_metal
gap_nm = (run["x"][6] - run["x"][5]) * L_nm
boundary_share = 2 * 0.5 / 1e5 * 1e4  # 0.5 nm wide, 100 um grains, ratio 1e4
seed = brentq(lambda s: 1 - erfcx(s) - kappa, 1e-6, 50) ** 2
seed_s = seed * r * unit_s

print(f"temperature                          {T:.0f} K")
print(f"oxygen diffusivity D_O               {D_O:.1e} cm2/s")
print(f"solute diffusivity D_B               {D_B:.1e} cm2/s")
print(f"solute b0, oxygen a_s                {b0:.0e}, {a_s:.0e} at. frac.")
print(f"film equivalent length L             {L_nm:.0f} nm")
print(f"threshold kappa = K/(a_s b0)         {kappa:.2f}")
print(f"r = D_B/D_O                          {r:.1e}")
print(f"phi = D_B b0/(D_O a_s)               {phi:.3f}")
print(f"time unit L^2/D_B                    {unit_s:.0f} s")
print(f"surface band nucleates at            {seed_s:.4f} s")
print(f"Sand time tau                        {tau * unit_s:.2f} s")
print(f"t1 from formula                      {t1_formula * unit_s:.2f} s")
print(f"t1 simulated, example                {base['t'][1] * unit_s:.2f} s")
print(f"x1 simulated, example                {base['x'][1] * L_nm:.0f} nm")
print(f"at t1: a/a_s at surface band         {base['first'][0]:.4f}")
print(f"at t1: a/a_s at new band             {base['first'][1]:.4f}")
print(f"at t1: b/b0 at new band              {base['first'][2]:.4f}")
print(f"largest rise of b/b0 before t1       {base['rise']:.1e}")
print(f"r=1e-9: arcsine flux, max error      {100 * flux_error:.2f} %")
print(f"r=1e-9: t1 simulated/formula - 1     {100 * t1_error:.2f} %")
print(f"x1/sqrt(D_B t1): example, r=1e-9     {reach:.2f}, {reach_fast:.2f}")
print(f"x1 ratio when D_B is halved          {mobility_ratio:.3f}")
print(f"ceiling M(r), example                {ceiling(r):.4f}")
print(f"ceiling M(1)                         {ceiling(1.0):.4f}")
print(f"r=1, kappa=0.28: largest ab reached  {above['peak']:.4f}, no band")
print(f"r=1, kappa=0.22: next band at        {below['x'][1]:.1f} L")
print(f"r=1: x1 at kappa=1e-4, 1e-3          {small[0]:.4f}, {small[1]:.4f} L")
print(f"exponent of x1 in kappa              {exponent:.3f}")
print("band  depth (um)  time (h)  X ratio to previous band")
for n in range(1, 8):
    print(f"{n:3d} {run['x'][n] * L_nm / 1000:10.3f}"
          f" {run['t'][n] * unit_s / 3600:11.4f} {ratios[n - 1]:8.3f}")
print(f"late position ratio q                {q:.3f}")
print(f"late time ratio, and q^2             {time_ratio:.3f}, {q**2:.3f}")
print(f"q on coarser grid                    {q_coarse:.3f}")
print(f"assumed K/K_solubility, barrier      {S_star:.0f}, {barrier:.0f} kT")
print(f"implied oxide surface energy         {gamma:.2f} J/m2")
print(f"ln K width for tenfold rate          {width:.3f}")
print(f"rate gain over that width            {rate_gain:.1f}")
print(f"q with K raised by it (coarse grid)  {q_shifted:.3f}")
print(f"residual b/b0 at old band at a=K/b0  {1 / S_star:.3f}")
print(f"band 5 as compact oxide, end of run  {compact_nm:.0f} nm")
print(f"gap from band 5 to band 6            {gap_nm:.0f} nm")
print(f"compact thickness/gap                {compact_nm / gap_nm:.4f}")
print(f"grain-boundary share of solute flux  {boundary_share:.2f} (rough)")
print("verified")
```

It prints:

```
temperature                          1250 K
oxygen diffusivity D_O               1.0e-07 cm2/s
solute diffusivity D_B               1.0e-12 cm2/s
solute b0, oxygen a_s                1e-02, 1e-06 at. frac.
film equivalent length L             500 nm
threshold kappa = K/(a_s b0)         0.50
r = D_B/D_O                          1.0e-05
phi = D_B b0/(D_O a_s)               0.100
time unit L^2/D_B                    2500 s
surface band nucleates at            0.0148 s
Sand time tau                        19.63 s
t1 from formula                      39.27 s
t1 simulated, example                42.21 s
x1 simulated, example                276 nm
at t1: a/a_s at surface band         0.5083
at t1: a/a_s at new band             0.5009
at t1: b/b0 at new band              0.9986
largest rise of b/b0 before t1       4.4e-16
r=1e-9: arcsine flux, max error      0.09 %
r=1e-9: t1 simulated/formula - 1     0.35 %
x1/sqrt(D_B t1): example, r=1e-9     4.25, 5.91
x1 ratio when D_B is halved          0.526
ceiling M(r), example                0.9908
ceiling M(1)                         0.2500
r=1, kappa=0.28: largest ab reached  0.2455, no band
r=1, kappa=0.22: next band at        13.2 L
r=1: x1 at kappa=1e-4, 1e-3          0.0640, 0.1434 L
exponent of x1 in kappa              0.351
band  depth (um)  time (h)  X ratio to previous band
  1      0.276      0.0118    1.553
  2      0.901      0.0850    1.804
  3      2.130      0.3601    1.878
  4      4.487      1.3584    1.896
  5      8.958      4.9904    1.896
  6     17.437     18.0499    1.896
  7     33.517     64.8836    1.896
late position ratio q                1.896
late time ratio, and q^2             3.628, 3.597
q on coarser grid                    1.906
assumed K/K_solubility, barrier      100, 60 kT
implied oxide surface energy         0.85 J/m2
ln K width for tenfold rate          0.088
rate gain over that width            9.4
q with K raised by it (coarse grid)  1.964
residual b/b0 at old band at a=K/b0  0.010
band 5 as compact oxide, end of run  110 nm
gap from band 5 to band 6            8479 nm
compact thickness/gap                0.0129
grain-boundary share of solute flux  0.10 (rough)
verified
```
